\section*{Temperature uniformity needed for one per cent growth-rate uniformity}

\section{Problem}

A semiconductor film is deposited from the vapour. The reaction at the surface sets the growth rate, which follows the Arrhenius law
\begin{equation}
R(T)=A\,e^{-E/kT},\qquad E=1.7\ \mathrm{eV},
\label{eq:arrhenius}
\end{equation}
where $k$ is the Boltzmann constant and $T$ the local surface temperature. The coldest point of the wafer is at $T_0=900$ K. The gas supply is the same everywhere, the temperature map is steady during growth, and $A$ and $E$ are constant over the small range of temperatures on the wafer. Define the non-uniformity of the rate and the temperature spread by
\begin{equation}
u=\frac{R_{\max}-R_{\min}}{R_{\min}},\qquad \Delta T=T_{\max}-T_0 .
\label{eq:defs}
\end{equation}
How large may $\Delta T$ be if $u$ must not exceed 0.01? How does the answer change if the reactant must also diffuse to the surface through a layer of stagnant gas?

Electronvolts and kelvins are the natural units here.

\section{A tempting solution}

The temperature enters equation (\ref{eq:arrhenius}) through the exponent $E/kT$. To hold the rate constant to one per cent, hold the exponent constant to one per cent. The exponent is proportional to $1/T$, so the temperature must be constant to one per cent as well. One per cent of 900 K is 9 K, so a spread of 9 K is allowed.

\section{The fault}

The second sentence of that argument is wrong. Taking the logarithm of equation (\ref{eq:arrhenius}) and then a small change gives
\begin{equation}
\ln R=\ln A-\frac{E}{kT},\qquad
\frac{\delta R}{R}=\delta(\ln R)=-\,\delta\!\left(\frac{E}{kT}\right).
\end{equation}
The \emph{relative} change of the rate equals, apart from sign, the \emph{absolute} change of the exponent. The two kinds of change would be equivalent if the exponent were of size one. Here it is
\begin{equation}
g\equiv\frac{E}{kT_0}=\frac{1.7\ \mathrm{eV}}{0.07756\ \mathrm{eV}}=21.92 .
\end{equation}
One per cent of this number is about 0.22, not 0.01. For a hottest point at 909 K the exponent falls by
\begin{equation}
g\left(1-\frac{900}{909}\right)=21.92\times 0.00990=0.217,
\end{equation}
and the rate there is larger by the factor $e^{0.217}=1.24$. The supposed tolerance of 9 K produces a non-uniformity of 24 per cent.

\section{The correct tolerance}

First we need to know where on the wafer the extreme rates occur. From equation (\ref{eq:arrhenius}),
\begin{equation}
\frac{dR}{dT}=R\,\frac{E}{kT^2}>0 ,
\label{eq:slope}
\end{equation}
so a hotter point grows faster. The fastest growth is at the hottest point and the slowest at the coldest, whatever the shape of the temperature map. By equation (\ref{eq:defs}), $R_{\max}/R_{\min}=1+u$. The prefactor $A$ cancels in this ratio:
\begin{equation}
1+u=\exp\left[\frac{E}{k}\left(\frac1{T_0}-\frac1{T_{\max}}\right)\right].
\label{eq:ratio}
\end{equation}
Take the logarithm, multiply by $k/E$ and solve for $1/T_{\max}$:
\begin{equation}
\frac1{T_{\max}}=\frac1{T_0}-\frac{k}{E}\ln(1+u)=\frac{1-x}{T_0},
\qquad x=\frac{kT_0}{E}\ln(1+u)=\frac{\ln(1+u)}{g}.
\end{equation}
Hence $T_{\max}=T_0/(1-x)$, and subtracting $T_0$ gives
\begin{equation}
\Delta T=\frac{T_0}{1-x}-T_0=\frac{T_0\,x}{1-x}.
\label{eq:exact}
\end{equation}
With $u=0.01$,
\begin{equation}
x=\frac{0.0099503}{21.920}=4.539\times10^{-4},\qquad
\Delta T=\frac{900\ \mathrm{K}\times4.539\times10^{-4}}{1-4.539\times10^{-4}}=0.409\ \mathrm{K}.
\end{equation}
The right-hand side of equation (\ref{eq:ratio}) increases with $T_{\max}$. A smaller spread therefore meets the specification and a larger one breaks it: within this model the condition is both necessary and sufficient. One per cent rate uniformity requires a temperature uniformity of about 0.4 K.

The number $x$ is the fractional amount by which the exponent may change. It is 0.045 per cent, where the tempting solution allowed one per cent.

\section{The linear estimate and its error}

A shorter formula follows from equation (\ref{eq:slope}) when the changes are small. Multiplying that equation by $T/R$ gives the sensitivity
\begin{equation}
\frac{d\ln R}{d\ln T}=\frac{E}{kT},
\label{eq:sens}
\end{equation}
which equals $g$ at $T_0$. A relative temperature change is thus magnified about 22 times in the rate. Setting $u\approx g\,\Delta T/T_0$,
\begin{equation}
\Delta T_{\mathrm{lin}}=\frac{uT_0}{g}=\frac{u\,kT_0^2}{E}
=\frac{0.01\times900\ \mathrm{K}}{21.92}=0.411\ \mathrm{K}.
\label{eq:lin}
\end{equation}

To find the error, expand equation (\ref{eq:exact}) to second order in $u$. With $\ln(1+u)=u-u^2/2+\dots$ and $x/(1-x)=x+x^2+\dots$,
\begin{equation}
\frac{\Delta T}{T_0}=\frac{u}{g}-\frac{u^2}{2g}+\frac{u^2}{g^2}+O(u^3).
\end{equation}
Division by $\Delta T_{\mathrm{lin}}/T_0=u/g$ gives
\begin{equation}
\frac{\Delta T}{\Delta T_{\mathrm{lin}}}=1-\frac u2+\frac ug+O(u^2).
\label{eq:corr}
\end{equation}
The term $-u/2$ comes from the upward curvature of the exponential, which uses up the allowance sooner. The term $+u/g$ comes from the flattening of $1/T$ as $T$ rises, which works the other way but is much smaller. Together they give $-0.45$ per cent, in agreement with the difference between the two computed tolerances.

This error is of no practical weight. An activation energy uncertain by 0.1 eV changes the tolerance by about 6 per cent, since $\Delta T_{\mathrm{lin}}\propto1/E$. Two figures, 0.41 K, are as many as the data deserve.

Equation (\ref{eq:lin}) also shows the trend with temperature. At fixed $E$ the tolerance varies as $T_0^2$, so surface-limited growth at a lower temperature needs tighter control.

\section{Reading the specification}

Suppose the film grows for 10 min at 10 nm/min at the coldest point. It is then 100 nm thick there, and with the full tolerance used it is 101 nm thick at the hottest point. If the spread is 1 K instead, the non-uniformity is 2.5 per cent.

The phrase ``one per cent'' can also mean plus or minus one per cent about the rate at 900 K. In that case 900 K is the reference temperature and no longer the coldest point. The derivation of equation (\ref{eq:exact}) holds with $1+u$ replaced by either limiting ratio:
\begin{equation}
T_\pm=\frac{T_0}{1-\ln(1\pm u)/g}.
\end{equation}
The limits lie 0.409 K above and 0.412 K below 900 K. The slight asymmetry follows from equation (\ref{eq:corr}): replacing $u$ by $-u$ reverses the sign of the first-order correction. The full window is 0.82 K, twice as wide as before, because the rate is now allowed a full range of two per cent. A stated tolerance should therefore say whether it is a full spread or a deviation to either side.

\section{A temperature-dependent prefactor}

The constancy of $A$ was an assumption. If $A\propto T^m$, then $\ln R=\text{const}+m\ln T-E/kT$, and equation (\ref{eq:sens}) becomes
\begin{equation}
\frac{d\ln R}{d\ln T}=m+\frac{E}{kT}.
\end{equation}
The linear tolerance is now $uT_0/(g+m)$. For $m=\tfrac12$ it is 0.401 K and for $m=-\tfrac12$ it is 0.420 K, a change of about two per cent either way. A power of $T$ of this size matters little beside an exponent of 22.

If the activation energy is taken from the measured slope of $\ln R$ against $1/T$ near 900 K, even this correction is already included. That slope gives
\begin{equation}
E_{\mathrm{app}}=-k\,\frac{d\ln R}{d(1/T)}=kT\,\frac{d\ln R}{d\ln T}=E+m\,kT ,
\end{equation}
where $d(1/T)=-(1/T)\,d\ln T$ was used. Inserting $E_{\mathrm{app}}$ at $T_0$ in place of $E$ in equation (\ref{eq:lin}) reproduces $uT_0/(g+m)$.

\section{When diffusion shares control of the rate}

Now let the reactant cross a stagnant gas layer of thickness $\delta$ with diffusivity $D$. Assume that the surface temperature varies along the wafer only over distances much longer than $\delta$, so that sideways diffusion can be neglected and each point treated separately. The concentration of the reactant is $C_g$ above the layer and $C_s$ at the surface. Neglect also the temperature difference across the layer, so that $D$ is uniform there. In the steady state, with no reaction inside the layer, the concentration profile is then linear and the arriving flux is $h(C_g-C_s)$ with $h=D/\delta$. The surface consumes the reactant at the first-order rate $k_sC_s$, where $k_s\propto e^{-E/kT}$. Nothing accumulates, so the two are equal:
\begin{equation}
h(C_g-C_s)=k_sC_s\quad\Rightarrow\quad C_s=\frac{h\,C_g}{h+k_s}.
\end{equation}
The growth rate is proportional to the consumption,
\begin{equation}
R\propto k_sC_s=\frac{h\,k_s}{h+k_s}\,C_g .
\label{eq:series}
\end{equation}

Hold $h$ and $C_g$ fixed and let the surface temperature vary. Since $dk_s/d\ln T=g\,k_s$ at $T_0$,
\begin{equation}
\frac{d\ln R}{d\ln T}=\frac{d}{d\ln T}\bigl[\ln k_s-\ln(h+k_s)\bigr]
=g-\frac{g\,k_s}{h+k_s}=g\,\frac{h}{h+k_s}.
\end{equation}
The sensitivity is reduced because a hotter spot depletes the gas next to it, which partly cancels the faster reaction. The linear tolerance becomes
\begin{equation}
\Delta T_{\mathrm{lin}}=\frac{uT_0}{g}\left(1+\frac{k_s}{h}\right).
\label{eq:mixed}
\end{equation}

Take $D=10\ \mathrm{cm^2/s}$ and $\delta=1$ cm, so that $h=10$ cm/s. For $k_s=0.1$ cm/s the ratio $k_s/h$ is 0.01 and the tolerance is 0.415 K, one per cent above the surface-limited value. For $k_s=10$ cm/s the two steps share control equally and the tolerance doubles to 0.82 K. The answer of 0.4 K thus belongs to the regime $k_s\ll h$.

For $k_s\gg h$ equation (\ref{eq:mixed}) gives a very large tolerance, which must not be taken literally. The formula is linear in the temperature change, and it leaves out the weak temperature dependence of $h$, which then matters. The demand for uniformity also moves elsewhere. Differentiating equation (\ref{eq:series}) with respect to $h$ and $C_g$ gives
\begin{equation}
\frac{\partial\ln R}{\partial\ln h}=1-\frac{h}{h+k_s}=\frac{k_s}{h+k_s},\qquad
\frac{\partial\ln R}{\partial\ln C_g}=1 .
\end{equation}
When diffusion dominates, a one per cent variation of the layer thickness changes the rate by nearly one per cent, and the gas flow has to be controlled as well as the temperature, whose tolerance is now wider. When the surface reaction dominates, the layer thickness hardly matters. The sensitivity to $C_g$ is the same in both regimes: a one per cent variation of the gas concentration along the wafer uses up the whole allowance by itself. The 0.4 K tolerance therefore assumes a uniform supply as well as a slow surface reaction.

The numerical output below lists the input values and the computed tolerances.

\section*{Numbers as computed}
\begin{verbatim}
Boltzmann constant: 8.617333e-05 eV/K
activation energy E: 1.7 eV
coldest temperature T0: 900 K
allowed rate spread u: 1.0 %
thermal energy k T0: 0.07756 eV
sensitivity g = E/(k T0): 21.920 (no unit)
rate change per kelvin, g/T0: 2.436 %/K
linear temperature tolerance: 0.4106 K
ln(1+u): 0.0099503 (no unit)
x = ln(1+u)/g: 4.53946e-04 (no unit)
exact temperature tolerance: 0.4087 K
exact/linear - 1: -0.452 %
-u/2 + u/g: -0.454 %
symmetric reading, upper side: +0.4087 K
symmetric reading, lower side: -0.4125 K
symmetric reading, full window: 0.8212 K
linear tolerance, prefactor T^(1/2): 0.4014 K
linear tolerance, prefactor T^(-1/2): 0.4202 K
growth rate at T0: 10.0 nm/min
growth time: 10.0 min
thickness at coldest point: 100.00 nm
thickness at hottest point, exact tolerance: 101.00 nm
rate spread for a 1 K temperature spread: 2.463 %
diffusivity D: 10.0 cm^2/s
stagnant-layer thickness delta: 1.0 cm
transfer coefficient h: 10.0 cm/s
ks = 0.1 cm/s, ks/h = 0.01: linear tolerance 0.4147 K
ks = 10.0 cm/s, ks/h = 1.00: linear tolerance 0.8212 K
\end{verbatim}
